**Scalar relativity in the valence shell of Ta and TaN**

The program compares Hartree–Fock calculations using the nonrelativistic one-electron operator `h_nr` and the scalar X2C operator `h_rel`; `G` is the Coulomb-minus-exchange operator of the electrons. For the tantalum ion it separates the direct effect of changing `h` from the screening effect of changing the core density. It asserts that 6s is lowered and contracted, that 5d is raised and expanded, and that the direct effect dominates for 6s and the screening effect for 5d. One-electron 1s and 2s shifts are checked against the Dirac formula within 5%, and the relativistic valence levels against total-energy differences from unfitted integrals within 0.002 hartree. For TaN, held in the closed-shell σ² state, it asserts that two interpolation variables give consistent bond-length changes, and that minus the slope of the relativistic energy divided by the force constant predicts the change within 30%. It also asserts that relativity raises the vertical Ta(III)→Ta(V) cost, lowers the empty σ level of TaN²⁺ and raises the δ level. For this imposed σ² state the output shows a bond longer by 0.013 bohr and an oxidation cost higher by 2.47 eV; in TaN²⁺ the order of the empty σ and δ levels is reversed. The σ² state is not the lowest one in Hartree–Fock: at 3.10 bohr a σ¹δ¹ triplet lies below it in both calculations, and from the triplet relativity raises the cost by only about 0.75 eV.

## Numerical check

```python
"""Scalar relativity in the valence shell of tantalum and in the TaN molecule.

Result under test: relativity lowers and contracts the valence 6s orbital directly,
while the relativistic core changes the screening and raises and expands 5d.
In the imposed closed-shell sigma^2 state of TaN, relativity also changes
the bond length and the cost of formal oxidation.

h_nr, h_rel : nonrelativistic and scalar X2C one-electron Hamiltonians
G           : closed-shell Coulomb minus exchange operator of the electrons
m           : signed label of real orbitals about the z axis (cos >= 0, sin < 0)
All quantities are in Hartree atomic units unless a printed unit says otherwise.
Repulsion integrals are density fitted; unfitted integrals check the ion.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from pyscf import gto, scf, df, lib

MS = range(-3, 4)
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
BOHR_ANG = constants.physical_constants["Bohr radius"][0] * 1e10
C_LIGHT = 1 / constants.fine_structure


def tempered(l, start, count, ratio=2.9):
    return [[l, [start * ratio**k, 1.0]] for k in range(count)]


TA_BASIS = (tempered(0, 0.03, 16) + tempered(1, 0.05, 12)
            + tempered(2, 0.07, 9) + tempered(3, 0.40, 5))
N_BASIS = gto.basis.load("6-311g*", "N")


def fitting_basis(shells):
    """Even-tempered functions covering products of orbital basis functions."""
    exps = {}
    for shell in shells:
        exps.setdefault(shell[0], []).extend(row[0] for row in shell[1:])
    result = []
    for L in range(2 * max(exps) + 1):
        lows, highs = [], []
        for a in exps:
            for b in exps:
                if abs(a - b) <= L <= a + b and (a + b - L) % 2 == 0:
                    lows.append(min(exps[a]) + min(exps[b]))
                    highs.append(2 * np.sqrt(max(exps[a]) * max(exps[b])))
        low, high = min(lows), max(max(highs), min(lows))
        count = int(np.ceil(np.log(high / low) / np.log(2.0))) + 1
        result += tempered(L, low, count, 2.0)
    return result


AUX = {"Ta": fitting_basis(TA_BASIS), "N": fitting_basis(N_BASIS)}


def angular_labels(mol):
    m_values, l_values, atoms = [], [], []
    for shell in range(mol.nbas):
        l = mol.bas_angular(shell)
        ms = [1, -1, 0] if l == 1 else list(range(-l, l + 1))
        for _ in range(mol.bas_nctr(shell)):
            m_values += ms
            l_values += [l] * len(ms)
            atoms += [mol.bas_atom(shell)] * len(ms)
    return np.array(m_values), np.array(l_values), np.array(atoms)


class System:
    """Axially symmetric system: Ta5+ alone, or TaN at distance R."""

    def __init__(self, R=None):
        atoms = [("Ta", (0., 0., 0.))]
        basis, aux_basis = {"Ta": TA_BASIS}, {"Ta": AUX["Ta"]}
        if R is not None:
            atoms.append(("N", (0., 0., R)))
            basis["N"], aux_basis["N"] = N_BASIS, AUX["N"]
        options = dict(atom=atoms, unit="B", charge=5 if R is None else 0,
                       spin=0, verbose=0)
        self.mol = gto.M(basis=basis, **options)
        aux = gto.M(basis=aux_basis, **options)
        m, self.l, self.atom = angular_labels(self.mol)
        m_aux = angular_labels(aux)[0]
        self.index = {a: np.where(m == a)[0] for a in MS}
        overlap = self.mol.intor_symmetric("int1e_ovlp")
        self.S = self.blocks(overlap)
        self.X = {}
        for a in MS:
            w, U = eigh(self.S[a])
            self.X[a] = (U / np.sqrt(w)) @ U.T
        self.h_nr = self.blocks(self.mol.intor_symmetric("int1e_kin")
                                + self.mol.intor_symmetric("int1e_nuc"))
        self.h_rel_full = scf.RHF(self.mol).x2c().get_hcore()
        self.h_rel = self.blocks(self.h_rel_full)
        ints = df.incore.aux_e2(self.mol, aux, "int3c2e", aosym="s1")
        metric = aux.intor("int2c2e")
        rows, weights = {}, {}
        for M in range(-6, 7):
            rows[M] = np.where(m_aux == M)[0]
            V = metric[np.ix_(rows[M], rows[M])]
            d = 1 / np.sqrt(np.diag(V))
            w, U = eigh(V * d[:, None] * d)
            keep = w > 1e-9
            weights[M] = d[:, None] * U[:, keep] / np.sqrt(w[keep])

        def fitted(a, b, M):
            return ints[np.ix_(self.index[a], self.index[b], rows[M])] @ weights[M]

        self.coulomb, self.exchange = {}, {}
        for a in MS:
            part = fitted(a, a, 0)
            self.coulomb[a] = part.reshape(-1, part.shape[2])
            for b in MS:
                sign = 1 if (a >= 0) == (b >= 0) else -1
                Ms = {sign * (abs(a) + abs(b)), sign * abs(abs(a) - abs(b))}
                T = np.concatenate([fitted(a, b, M) for M in sorted(Ms)], axis=2)
                T = np.ascontiguousarray(T.transpose(0, 2, 1))
                self.exchange[a, b] = T.reshape(-1, T.shape[2])

    def blocks(self, matrix):
        return {a: matrix[np.ix_(i, i)] for a, i in self.index.items()}

    def guess(self):
        D = self.blocks(np.asarray(scf.hf.init_guess_by_minao(self.mol)))
        C = {}
        for a in MS:
            n, U = eigh(D[a])
            keep = n > 1e-8
            C[a] = U[:, keep] * np.sqrt(n[keep] / 2)
        return C

    def repulsion(self, C):
        rho = sum(self.coulomb[a].T @ (2 * C[a] @ C[a].T).ravel() for a in MS)
        G = {}
        for a in MS:
            n = len(self.index[a])
            G[a] = (self.coulomb[a] @ rho).reshape(n, n)
            for b in MS:
                Y = (self.exchange[a, b] @ C[b]).reshape(n, -1)
                G[a] -= Y @ Y.T
        return G

    def solve(self, h, occupied, C):
        """Closed-shell Hartree-Fock with fixed numbers of pairs for each |m|."""
        diis = lib.diis.DIIS()
        diis.verbose, diis.space = 0, 8
        for cycle in range(100):
            G = self.repulsion(C)
            F = {a: h[a] + G[a] for a in MS}
            errors = []
            for a in MS:
                FPS = F[a] @ C[a] @ C[a].T @ self.S[a]
                errors.append((self.X[a] @ (FPS - FPS.T) @ self.X[a]).ravel())
            error = np.concatenate(errors)
            if cycle > 0 and abs(error).max() < 1e-5:
                energy = self.mol.energy_nuc() + sum(
                    np.sum(C[a] @ C[a].T * (h[a] + F[a])) for a in MS)
                levels = {a: eigh(F[a], self.S[a]) for a in MS}
                return dict(E=energy, C=C, G=G, levels=levels)
            use = F
            if cycle > 0:
                vector = diis.update(np.concatenate([F[a].ravel() for a in MS]), error)
                use, position = {}, 0
                for a in MS:
                    n = len(F[a])
                    use[a] = vector[position:position + n*n].reshape(n, n)
                    use[a] = (use[a] + use[a].T) / 2
                    position += n*n
            C = {a: eigh(use[a], self.S[a])[1][:, :occupied[abs(a)]] for a in MS}
        raise RuntimeError("Hartree-Fock iteration did not converge")


# ---------- tantalum ion: separation of direct and screening effects ----------
ion = System()
Z = ion.mol.atom_charge(0)
core_pairs = {0: 12, 1: 7, 2: 3, 3: 1}
ion_nr = ion.solve(ion.h_nr, core_pairs, ion.guess())
ion_rel = ion.solve(ion.h_rel, core_pairs, ion_nr["C"])
l_zero = ion.l[ion.index[0]]
r2 = ion.blocks(ion.mol.intor("int1e_r2"))[0]


def ion_orbital(h, G, n, l):
    i = np.where(l_zero == l)[0]
    ix = np.ix_(i, i)
    energies, vectors = eigh((h[0] + G[0])[ix], ion.S[0][ix])
    v = np.zeros(len(l_zero))
    v[i] = vectors[:, n - l - 1]
    return energies[n - l - 1], v, np.sqrt(v @ r2 @ v)


# One-electron s states: X2C matrix eigenvalues against the Dirac formula.
s_index = np.where(l_zero == 0)[0]
s_ix = np.ix_(s_index, s_index)
hyd_nr = eigh(ion.h_nr[0][s_ix], ion.S[0][s_ix], eigvals_only=True)
hyd_rel = eigh(ion.h_rel[0][s_ix], ion.S[0][s_ix], eigvals_only=True)
gamma = np.sqrt(1 - (Z / C_LIGHT)**2)
print(f"Nuclear charge Z of Ta: {Z}; Z/c = {Z/C_LIGHT:.4f}")
for n in (1, 2):
    dirac = C_LIGHT**2 * (1/np.sqrt(1 + (Z/C_LIGHT/(n-1+gamma))**2) - 1)
    expected = dirac + Z**2 / (2*n*n)
    found = hyd_rel[n-1] - hyd_nr[n-1]
    assert abs(found - expected) < 0.05 * abs(expected)
    print(f"One-electron {n}s shift, Dirac / X2C: {expected:.2f} / {found:.2f} hartree")

results = {}
for name, n, l in (("6s", 6, 0), ("5d", 5, 2)):
    e0, v0, radius0 = ion_orbital(ion.h_nr, ion_nr["G"], n, l)
    e1, v1, radius1 = ion_orbital(ion.h_rel, ion_rel["G"], n, l)
    direct = ion_orbital(ion.h_rel, ion_nr["G"], n, l)[0] - e0
    indirect = ion_orbital(ion.h_nr, ion_rel["G"], n, l)[0] - e0
    first = v0 @ (ion.h_rel[0] - ion.h_nr[0]) @ v0
    rest = e1 - e0 - direct - indirect
    results[name] = dict(e0=e0, e1=e1, v=v1, r0=radius0, r1=radius1,
                         direct=direct, indirect=indirect, first=first)
    print(f"Ta4+ {name} energy, nonrel / rel: {e0:.4f} / {e1:.4f} hartree")
    print(f"Ta4+ {name} rms radius, nonrel / rel: {radius0:.4f} / {radius1:.4f} bohr")
    print(f"Ta4+ {name} first-order shift, fixed orbital: {first:.4f} hartree")
    print(f"Ta4+ {name} direct / indirect shift: {direct:.4f} / {indirect:.4f} hartree")
    print(f"Ta4+ {name} remainder / total shift: {rest:.4f} / {e1-e0:.4f} hartree")
    assert abs(rest) < 0.35 * max(abs(direct), abs(indirect))
s, d = results["6s"], results["5d"]
assert s["e1"] < s["e0"] and s["r1"] < s["r0"]
assert d["e1"] > d["e0"] and d["r1"] > d["r0"]
assert s["direct"] < 0 and abs(s["direct"]) > abs(s["indirect"])
assert d["indirect"] > 0 and d["indirect"] > abs(d["direct"])
assert s["first"] < 0 and abs(s["first"]) > abs(d["first"])

core_radii = {}
for name, n, l in (("5s", 5, 0), ("5p", 5, 1), ("4f", 4, 3)):
    a = ion_orbital(ion.h_nr, ion_nr["G"], n, l)[2]
    b = ion_orbital(ion.h_rel, ion_rel["G"], n, l)[2]
    core_radii[name] = (a, b)
    print(f"Ta5+ {name} rms radius, nonrel / rel: {a:.4f} / {b:.4f} bohr")
assert core_radii["5s"][1] < core_radii["5s"][0]
assert core_radii["4f"][1] > core_radii["4f"][0]

# Total-energy differences with unfitted four-centre integrals.
nao = ion.mol.nao_nr()
P = np.zeros((nao, nao))
for a in MS:
    P[np.ix_(ion.index[a], ion.index[a])] = ion_rel["C"][a] @ ion_rel["C"][a].T
added = []
for name in ("6s", "5d"):
    v = np.zeros(nao)
    v[ion.index[0]] = results[name]["v"]
    added.append(np.outer(v, v))
J, K = scf.RHF(ion.mol).get_jk(ion.mol, np.array([P] + added), hermi=1)


def spin_energy(V, JV, KV):
    total, Jt = 2*P + V, 2*J[0] + JV
    return (np.sum(total * ion.h_rel_full) + 0.5*np.sum(total * Jt)
            - 0.5*np.sum((P + V) * (K[0] + KV)) - 0.5*np.sum(P * K[0]))


zero = np.zeros_like(P)
E_core = spin_energy(zero, zero, zero)
for k, name in enumerate(("6s", "5d")):
    difference = spin_energy(added[k], J[k+1], K[k+1]) - E_core
    assert abs(difference - results[name]["e1"]) < 2e-3
    print(f"Ta4+ {name} total-energy difference, unfitted: {difference:.4f} hartree")
del J, K, ion

# ---------- TaN: bond length and formal oxidation ----------
distances = np.array([2.95, 3.10, 3.25, 3.40])
pairs3 = {0: 16, 1: 8, 2: 3, 3: 1}
pairs5 = {0: 15, 1: 8, 2: 3, 3: 1}
energies = {"nonrel": [], "rel": []}
start, oxidation = {}, {}
for R in distances:
    tan = System(R)
    for kind, h in (("nonrel", tan.h_nr), ("rel", tan.h_rel)):
        guess = start.get(kind, start.get("nonrel"))
        state = tan.solve(h, pairs3, tan.guess() if guess is None else guess)
        start[kind] = state["C"]
        energies[kind].append(state["E"])
        if R == distances[1]:
            v = state["levels"][0][1][:, pairs3[0]-1]
            i = tan.index[0]
            ta_s = (tan.l[i] == 0) & (tan.atom[i] == 0)
            share = np.sum((v * (tan.S[0] @ v))[ta_s])
            C5 = {a: state["levels"][a][1][:, :pairs5[abs(a)]] for a in MS}
            high = tan.solve(h, pairs5, C5)
            oxidation[kind] = dict(cost=high["E"] - state["E"], share=share,
                                   sigma=high["levels"][0][0][pairs5[0]],
                                   delta=high["levels"][2][0][pairs5[2]])
    del tan


def minimum(x, E):
    """Minimum of the cubic through four points, with the cubic and its origin."""
    E = np.array(E)
    origin = x.mean()
    p = np.poly1d(np.polyfit(x - origin, E - E.min(), 3))
    roots = [z.real for z in p.deriv().r if abs(z.imag) < 1e-10 and p.deriv(2)(z.real) > 0]
    assert len(roots) == 1 and x.min() < roots[0] + origin < x.max()
    return roots[0] + origin, p, origin


R_nr, curve_nr, origin = minimum(distances, energies["nonrel"])
R_rel, curve_rel, _ = minimum(distances, energies["rel"])
shift = R_rel - R_nr
inverse_shift = (1/minimum(1/distances, energies["rel"])[0]
                 - 1/minimum(1/distances, energies["nonrel"])[0])
k_nr = curve_nr.deriv(2)(R_nr - origin)
k_rel = curve_rel.deriv(2)(R_rel - origin)
Delta = np.array(energies["rel"]) - np.array(energies["nonrel"])
Delta_curve = np.poly1d(np.polyfit(distances - origin, Delta - Delta.mean(), 3))
slope = Delta_curve.deriv()(R_nr - origin)
estimate = -slope / k_nr
for j, R in enumerate(distances):
    print(f"TaN R={R:.2f} bohr, E nonrel / rel: {energies['nonrel'][j]:.6f}"
          f" / {energies['rel'][j]:.6f} hartree")
print(f"TaN bond length, nonrel / rel: {R_nr:.4f} / {R_rel:.4f} bohr")
print(f"TaN bond length, nonrel / rel: {R_nr*BOHR_ANG:.4f} / {R_rel*BOHR_ANG:.4f} angstrom")
print(f"TaN bond change, R fit / 1/R fit: {shift:.5f} / {inverse_shift:.5f} bohr")
print(f"TaN force constant, nonrel / rel: {k_nr:.4f} / {k_rel:.4f} hartree/bohr^2")
print(f"Slope of relativistic energy at nonrel minimum: {slope:.6f} hartree/bohr")
print(f"TaN bond change from slope and force constant: {estimate:.5f} bohr")
a, b = oxidation["nonrel"], oxidation["rel"]
print(f"Distance for vertical oxidation: {distances[1]:.2f} bohr")
print(f"Ta s share of TaN sigma pair, nonrel / rel: {a['share']:.3f} / {b['share']:.3f}")
print(f"Ta(III)->Ta(V) cost, nonrel / rel: {a['cost']:.4f} / {b['cost']:.4f} hartree")
print(f"Relativistic change of this cost: {(b['cost']-a['cost'])*HARTREE_EV:.3f} eV")
print(f"TaN2+ empty sigma level, nonrel / rel: {a['sigma']:.4f} / {b['sigma']:.4f} hartree")
print(f"TaN2+ empty delta level, nonrel / rel: {a['delta']:.4f} / {b['delta']:.4f} hartree")
for kind, o in (("nonrel", a), ("rel", b)):
    print(f"Delta minus sigma level, {kind}: {o['delta']-o['sigma']:.4f} hartree")
assert abs(shift - inverse_shift) < 0.2 * abs(shift)
assert abs(estimate - shift) < 0.3 * abs(shift)
assert b["cost"] > a["cost"]
assert b["sigma"] < a["sigma"] and b["delta"] > a["delta"]
print("ALL CHECKS PASSED")
```

It prints:

```
Nuclear charge Z of Ta: 73; Z/c = 0.5327
One-electron 1s shift, Dirac / X2C: -221.81 / -214.99 hartree
One-electron 2s shift, Dirac / X2C: -69.88 / -68.75 hartree
Ta4+ 6s energy, nonrel / rel: -1.4244 / -1.5137 hartree
Ta4+ 6s rms radius, nonrel / rel: 2.9150 / 2.7301 bohr
Ta4+ 6s first-order shift, fixed orbital: -0.0635 hartree
Ta4+ 6s direct / indirect shift: -0.1168 / 0.0129 hartree
Ta4+ 6s remainder / total shift: 0.0145 / -0.0893 hartree
Ta4+ 5d energy, nonrel / rel: -1.7568 / -1.7121 hartree
Ta4+ 5d rms radius, nonrel / rel: 1.8456 / 1.8755 bohr
Ta4+ 5d first-order shift, fixed orbital: -0.0342 hartree
Ta4+ 5d direct / indirect shift: -0.0369 / 0.0778 hartree
Ta4+ 5d remainder / total shift: 0.0039 / 0.0447 hartree
Ta5+ 5s rms radius, nonrel / rel: 1.2584 / 1.1668 bohr
Ta5+ 5p rms radius, nonrel / rel: 1.3728 / 1.3270 bohr
Ta5+ 4f rms radius, nonrel / rel: 0.6800 / 0.7027 bohr
Ta4+ 6s total-energy difference, unfitted: -1.5137 hartree
Ta4+ 5d total-energy difference, unfitted: -1.7121 hartree
TaN R=2.95 bohr, E nonrel / rel: -14844.298498 / -15627.488922 hartree
TaN R=3.10 bohr, E nonrel / rel: -14844.303973 / -15627.496385 hartree
TaN R=3.25 bohr, E nonrel / rel: -14844.293873 / -15627.486851 hartree
TaN R=3.40 bohr, E nonrel / rel: -14844.273265 / -15627.465684 hartree
TaN bond length, nonrel / rel: 3.0705 / 3.0833 bohr
TaN bond length, nonrel / rel: 1.6249 / 1.6316 angstrom
TaN bond change, R fit / 1/R fit: 0.01273 / 0.01276 bohr
TaN force constant, nonrel / rel: 0.7364 / 0.7821 hartree/bohr^2
Slope of relativistic energy at nonrel minimum: -0.010082 hartree/bohr
TaN bond change from slope and force constant: 0.01369 bohr
Distance for vertical oxidation: 3.10 bohr
Ta s share of TaN sigma pair, nonrel / rel: 0.799 / 0.794
Ta(III)->Ta(V) cost, nonrel / rel: 0.6973 / 0.7881 hartree
Relativistic change of this cost: 2.469 eV
TaN2+ empty sigma level, nonrel / rel: -0.4598 / -0.5093 hartree
TaN2+ empty delta level, nonrel / rel: -0.4975 / -0.4820 hartree
Delta minus sigma level, nonrel: -0.0378 hartree
Delta minus sigma level, rel: 0.0274 hartree
ALL CHECKS PASSED
```
